# Where the bands of metallic carbon nanotubes cross: test program

```python
"""Result under test: a metallic carbon nanotube (n,m), 3 | n-m, has its band
crossing at k = 0 if d_R = d and at k = +-2 pi/(3 T) if d_R = 3 d.
d = gcd(n,m); d_R = gcd(2n+m, 2m+n); T = shortest axial period;
C = n a1 + m a2 is the circumference, with a1 and a2 at 60 degrees.
The Hamiltonians are built in real space, without use of K points or d_R.
Energies are in eV, lengths in nm; kT_phase means wave number times T.
"""
from collections import defaultdict
from itertools import count
from math import gcd, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

a = 0.246             # lattice constant, nm
t = 2.7               # nearest-neighbour hopping, eV
t_second = 0.10       # trial second-neighbour hopping, eV
t_third = 0.15        # trial third-neighbour hopping, eV
temperature = 300.0   # K
# Rough carbon-like s,p parameters, eV; p energy is zero.
E_s, V_ss, V_sp, V_pps, V_ppp = -7.3, -4.3, 5.0, 6.4, -2.7
tubes = [(9, 0), (6, 3), (7, 4), (5, 5)]


def shortest_period(n, m):
    """First lattice vector perpendicular to C, found by search."""
    for p in count(1):
        if p * (2 * n + m) % (n + 2 * m) == 0:
            return p, -(p * (2 * n + m) // (n + 2 * m))


def length(p, q):
    return a * sqrt(p * p + p * q + q * q)


class Tube:
    """Lattice points of one tube cell and reduction of any point to it."""
    def __init__(self, n, m):
        self.n, self.m = n, m
        self.t1, self.t2 = shortest_period(n, m)
        self.N = m * self.t1 - n * self.t2
        self.T = length(self.t1, self.t2)
        self.C = length(n, m)
        self.index = {}
        for p in range(0, n + self.t1 + 1):
            for q in range(self.t2, m + 1):
                around = q * self.t1 - p * self.t2
                along = m * p - n * q
                if 0 <= around < self.N and 0 <= along < self.N:
                    self.index[(p, q)] = len(self.index)
        assert len(self.index) == self.N

    def locate(self, p, q):
        turns = (q * self.t1 - p * self.t2) // self.N
        shift = (self.m * p - self.n * q) // self.N
        key = (p - turns * self.n - shift * self.t1,
               q - turns * self.m - shift * self.t2)
        return self.index[key], shift

    def position(self, p, q):
        angle = 2 * pi * (q * self.t1 - p * self.t2) / self.N
        z = self.T * (self.m * p - self.n * q) / self.N
        radius = self.C / (2 * pi)
        return np.array([radius * np.cos(angle), radius * np.sin(angle), z])


NEAREST = [(0, 0), (-1, 0), (0, -1)]
SECOND = [(1, 0), (0, 1), (1, -1)]
THIRD = [(-1, -1), (1, -1), (-1, 1)]


def pi_blocks(tube, second=0.0, third=0.0):
    """Half of the pi Hamiltonian; the other half is its adjoint."""
    N = tube.N
    blocks = defaultdict(lambda: np.zeros((2 * N, 2 * N)))
    for (p, q), i in tube.index.items():
        for dp, dq in NEAREST:
            j, shift = tube.locate(p + dp, q + dq)
            blocks[shift][i, N + j] -= t
        if third:
            for dp, dq in THIRD:
                j, shift = tube.locate(p + dp, q + dq)
                blocks[shift][i, N + j] -= third
        if second:
            for dp, dq in SECOND:
                j, shift = tube.locate(p + dp, q + dq)
                blocks[shift][i, j] -= second
                blocks[shift][N + i, N + j] -= second
    return dict(blocks)


def sp_blocks(tube, exponent=0.0):
    """Half of the s,p Hamiltonian on the cylinder, Cartesian p orbitals.
    Hoppings scale as (flat bond length / chord length)**exponent."""
    N = tube.N
    blocks = defaultdict(lambda: np.zeros((8 * N, 8 * N)))
    for atom in range(2 * N):
        blocks[0][4 * atom, 4 * atom] = E_s / 2
    for (p, q), i in tube.index.items():
        start = tube.position(p, q)
        for dp, dq in NEAREST:
            j, shift = tube.locate(p + dp, q + dq)
            bond = tube.position(p + dp + 1 / 3, q + dq + 1 / 3) - start
            chord = np.linalg.norm(bond)
            e = bond / chord
            hop = np.zeros((4, 4))
            hop[0, 0] = V_ss
            hop[0, 1:] = V_sp * e
            hop[1:, 0] = -V_sp * e
            hop[1:, 1:] = (V_pps - V_ppp) * np.outer(e, e) + V_ppp * np.eye(3)
            hop *= (a / sqrt(3) / chord) ** exponent
            b = 4 * (N + j)
            blocks[shift][4 * i:4 * i + 4, b:b + 4] += hop
    return dict(blocks)


def levels(blocks, kT_phase):
    half = sum(M * np.exp(1j * kT_phase * s) for s, M in blocks.items())
    return np.linalg.eigvalsh(half + half.conj().T)


def direct_gap(blocks, kT_phase):
    """Half of all levels are filled in both the pi and the s,p model."""
    E = levels(blocks, kT_phase)
    return E[len(E) // 2] - E[len(E) // 2 - 1]


def find_minimum(blocks):
    """Scan half the Brillouin zone, then refine the smallest direct gap."""
    grid = np.linspace(0, pi, 24)
    best = grid[np.argmin([direct_gap(blocks, x) for x in grid])]
    h = grid[1]
    res = minimize_scalar(lambda x: direct_gap(blocks, x),
                          bounds=(best - h, best + h), method="bounded",
                          options={"xatol": 1e-8})
    return abs(res.x), res.fun


def predicted_phase(n, m):
    """Absolute crossing phase from the divisor rule, for metallic tubes."""
    d_R = gcd(2 * n + m, 2 * m + n)
    return 0.0 if d_R == gcd(n, m) else 2 * pi / 3


# Divisor lemma, period and valley phase, using Cartesian vectors.
a1 = a * np.array([sqrt(3) / 2, 0.5])
a2 = a * np.array([sqrt(3) / 2, -0.5])
K = np.array([0.0, 4 * pi / (3 * a)])
assert abs(1 + np.exp(-1j * K @ a1) + np.exp(-1j * K @ a2)) < 1e-12
checked = 0
for n in range(1, 41):
    for m in range(n + 1):
        d, d_R = gcd(n, m), gcd(2 * n + m, 2 * m + n)
        assert d_R == (3 * d if (n - m) % (3 * d) == 0 else d)
        t1, t2 = shortest_period(n, m)
        assert (t1 * d_R, t2 * d_R) == (2 * m + n, -2 * n - m)
        closes = abs(np.exp(1j * K @ (n * a1 + m * a2)) - 1) < 1e-8
        assert closes == ((n - m) % 3 == 0)
        if closes:
            phase = np.angle(np.exp(1j * K @ (t1 * a1 + t2 * a2)))
            assert abs(abs(phase) - predicted_phase(n, m)) < 1e-8
            checked += 1

# Zero levels by diagonalization for every small tube.
diagonalized = 0
for n in range(3, 8):
    for m in range(n + 1):
        blocks = pi_blocks(Tube(n, m))
        found = [int(np.sum(abs(levels(blocks, x)) < 1e-9))
                 for x in (0, 2 * pi / 3, -2 * pi / 3)]
        if (n - m) % 3:
            expected = [0, 0, 0]
        elif gcd(2 * n + m, 2 * m + n) == gcd(n, m):
            expected = [4, 0, 0]
        else:
            expected = [0, 2, 2]
        assert found == expected, (n, m, found)
        diagonalized += 1

kB_T = const.k * temperature / const.e
slope_formula = sqrt(3) * a * t / 2
print(f"lattice constant a = {a:.3f} nm")
print(f"hopping t = {t:.2f} eV")
print(f"metallic tubes in arithmetic test = {checked}")
print(f"tubes in zero-level test = {diagonalized}")
print(f"slope hbar v = {slope_formula:.4f} eV nm")
velocity = slope_formula * 1e-9 * const.e / const.hbar
print(f"velocity v = {velocity:.3e} m/s")

for n, m in tubes:
    tube = Tube(n, m)
    blocks = pi_blocks(tube)
    d, d_R = gcd(n, m), gcd(2 * n + m, 2 * m + n)
    phase, gap = find_minimum(blocks)
    target = predicted_phase(n, m)
    assert abs(phase - target) < 1e-5 and gap < 1e-4
    at_crossing = abs(levels(blocks, target))
    zeros = int(np.sum(at_crossing < 1e-9))
    next_level = min(at_crossing[at_crossing > 1e-6])
    step = 1e-3
    slopes = [min(abs(levels(blocks, target + s))) * tube.T / step
              for s in (-step, step)]
    assert np.allclose(slopes, slope_formula, rtol=1e-3)
    # Longer-range hopping moves the energy, not the wave number.
    far = pi_blocks(tube, t_second, t_third)
    E_far = levels(far, target)
    assert abs(E_far[tube.N] - E_far[tube.N - 1]) < 1e-9
    assert abs(E_far[tube.N] - 3 * t_second) < 1e-9
    phase_far, gap_far = find_minimum(far)
    assert abs(phase_far - target) < 1e-5 and gap_far < 1e-4
    print(f"({n},{m}): d = {d}, d_R = {d_R}, atoms per cell = {2 * tube.N}")
    print(f"  diameter = {tube.C / pi:.4f} nm, T = {tube.T:.4f} nm")
    print(f"  found |k|T/pi = {phase / pi:.5f}, |k| = {phase / tube.T:.4f} 1/nm")
    print(f"  zero levels there = {zeros}, next level = {next_level:.3f} eV")
    print(f"  Boltzmann factor of next level = {np.exp(-next_level / kB_T):.1e}")

_, gap_semi = find_minimum(pi_blocks(Tube(8, 0)))
assert gap_semi > 0.1
print(f"(8,0): d = {gcd(8, 0)}, d_R = {gcd(16, 8)}, gap = {gap_semi:.3f} eV")
print(f"trial second-neighbour hopping = {t_second:.2f} eV")
print(f"trial third-neighbour hopping = {t_third:.2f} eV")
print(f"crossing energy shift they cause = {E_far[tube.N]:.3f} eV")

# Curvature, neglected above, sized by the s,p model on the cylinder.
print("s,p model parameters in eV (p energy = 0):")
print(f"  E_s = {E_s}, V_ss = {V_ss}, V_sp = {V_sp}")
print(f"  V_pp_sigma = {V_pps}, V_pp_pi = {V_ppp}")
print(f"kB T at {temperature:.0f} K = {1e3 * kB_T:.2f} meV")
print(f"thermal width kB T/(hbar v) = {kB_T / slope_formula:.4f} 1/nm")
for n, m in tubes:
    tube = Tube(n, m)
    blocks = sp_blocks(tube)
    target = predicted_phase(n, m)
    window = (0.0, 0.6) if target == 0 else (target - 0.5, target + 0.5)
    res = minimize_scalar(lambda x: direct_gap(blocks, x), bounds=window,
                          method="bounded", options={"xatol": 1e-5})
    if n == m:
        assert res.fun < 1e-3
    else:
        assert res.fun > 1e-3
    shift = (res.x - target) / tube.T
    print(f"({n},{m}) curved: gap = {1e3 * res.fun:.1f} meV, "
          f"gap/kBT = {res.fun / kB_T:.2f}")
    print(f"  shift of k at minimum = {shift:.3f} 1/nm")

gap_scaled = direct_gap(sp_blocks(Tube(9, 0), 2.0), 0.0)
print(f"(9,0) gap, hopping ~ 1/length^2 = {1e3 * gap_scaled:.1f} meV")
gap_18 = direct_gap(sp_blocks(Tube(18, 0)), 0.0)
gap_36 = direct_gap(sp_blocks(Tube(36, 0)), 0.0)
assert 3.5 < gap_18 / gap_36 < 4.5
print(f"curvature gap ratio (18,0)/(36,0) = {gap_18 / gap_36:.3f}")
print("all good")
```

Output:

```
lattice constant a = 0.246 nm
hopping t = 2.70 eV
metallic tubes in arithmetic test = 300
tubes in zero-level test = 30
slope hbar v = 0.5752 eV nm
velocity v = 8.739e+05 m/s
(9,0): d = 9, d_R = 9, atoms per cell = 36
  diameter = 0.7047 nm, T = 0.4261 nm
  found |k|T/pi = 0.00000, |k| = 0.0000 1/nm
  zero levels there = 4, next level = 1.437 eV
  Boltzmann factor of next level = 7.3e-25
(6,3): d = 3, d_R = 3, atoms per cell = 84
  diameter = 0.6215 nm, T = 1.1273 nm
  found |k|T/pi = 0.00000, |k| = 0.0000 1/nm
  zero levels there = 4, next level = 1.699 eV
  Boltzmann factor of next level = 2.8e-29
(7,4): d = 1, d_R = 3, atoms per cell = 124
  diameter = 0.7551 nm, T = 1.3697 nm
  found |k|T/pi = 0.66667, |k| = 1.5291 1/nm
  zero levels there = 2, next level = 0.917 eV
  Boltzmann factor of next level = 3.9e-16
(5,5): d = 5, d_R = 15, atoms per cell = 20
  diameter = 0.6781 nm, T = 0.2460 nm
  found |k|T/pi = 0.66667, |k| = 8.5138 1/nm
  zero levels there = 2, next level = 1.669 eV
  Boltzmann factor of next level = 9.3e-29
(8,0): d = 8, d_R = 8, gap = 1.267 eV
trial second-neighbour hopping = 0.10 eV
trial third-neighbour hopping = 0.15 eV
crossing energy shift they cause = 0.300 eV
s,p model parameters in eV (p energy = 0):
  E_s = -7.3, V_ss = -4.3, V_sp = 5.0
  V_pp_sigma = 6.4, V_pp_pi = -2.7
kB T at 300 K = 25.85 meV
thermal width kB T/(hbar v) = 0.0449 1/nm
(9,0) curved: gap = 131.0 meV, gap/kBT = 5.07
  shift of k at minimum = 0.000 1/nm
(6,3) curved: gap = 84.5 meV, gap/kBT = 3.27
  shift of k at minimum = 0.133 1/nm
(7,4) curved: gap = 49.1 meV, gap/kBT = 1.90
  shift of k at minimum = -0.094 1/nm
(5,5) curved: gap = 0.0 meV, gap/kBT = 0.00
  shift of k at minimum = -0.133 1/nm
(9,0) gap, hopping ~ 1/length^2 = 90.9 meV
curvature gap ratio (18,0)/(36,0) = 3.984
all good
```
